**Hertz-Knudsen supply time of a nitrogen monolayer**

The program evaluates the flux J = P/√(2πmkT), where P is the pressure, m the molecular mass, k the Boltzmann constant and T the gas temperature, and the supply time N/J for N sites per unit area. For N₂ at 10⁻⁶ Torr and 300 K it prints J = 3.832 × 10¹⁴ cm⁻² s⁻¹ and a time of 2.61 s for 10¹⁵ sites per cm², with one molecule per site and unit sticking. It asserts that the flux, the wall pressure and the mean speed agree with numerical integrals over Boltzmann weights, and that a count of simulated wall hits agrees with the flux within 1.5 %. Simulated random events on sites test the coverage formulas for blocking and desorption, and sampled velocity pairs test the factor √2 in the mean free path. Counting lattice points tests the site density and growth rate used for TiN(001). The output gives a nitrogen-limited TiN growth rate of 0.146 nm/s at unit sticking, and a steady coverage of about 10⁻¹¹ for weakly bound N₂ at 300 K. The binding energy, attempt rate, molecular sizes and lattice constant are rough inputs, and the sticking coefficient of 0.1 is illustrative.

## Verification by program

```python
"""
Result under test: a gas at pressure P and temperature T, molecular mass m,
strikes a surface at the Hertz-Knudsen rate J = P / sqrt(2 pi m k T).
For N2 at 1e-6 Torr and 300 K the supply time N_s / J of one molecule per
site, with N_s = 1e15 sites per cm2 and unit sticking, is roughly 3 s.

Symbols: n gas number density, k Boltzmann constant, theta coverage,
t_ml supply time of one monolayer, a lattice constant of TiN.
SI units are used inside the program unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

k = const.k
rng = np.random.default_rng(12345)


def flux_formula(pressure, mass, temperature):
    return pressure / np.sqrt(2 * np.pi * mass * k * temperature)


def boltzmann_integral(power, mass, temperature, lower=0.0):
    """Integral of v**power * exp(-m v^2 / 2kT), in units of the thermal speed."""
    width = np.sqrt(k * temperature / mass)

    def integrand(u):
        v = u * width
        return u**power * np.exp(-mass * v**2 / (2 * k * temperature))

    return quad(integrand, lower, 12.0, epsabs=1e-13, epsrel=1e-11)[0], width


def flux_quadrature(pressure, mass, temperature):
    """Density times the mean inward normal speed, from Boltzmann weights."""
    norm, width = boltzmann_integral(0, mass, temperature, lower=-12.0)
    inward, _ = boltzmann_integral(1, mass, temperature)
    return pressure / (k * temperature) * width * inward / norm


# ---------------- inputs ----------------
pressure_torr = 1e-6
temperature = 300.0
molar_mass = 2 * 14.007              # g/mol
sites_cm2 = 1e15
pressure = pressure_torr * const.torr
mass = molar_mass * const.atomic_mass
sites = sites_cm2 * 1e4

# ---------------- main estimate ----------------
density = pressure / (k * temperature)
mean_speed = np.sqrt(8 * k * temperature / (np.pi * mass))
flux = flux_formula(pressure, mass, temperature)
flux_cm2 = flux * 1e-4
t_ml = sites / flux
prefactor = 1e-4 * const.torr / np.sqrt(
    2 * np.pi * const.atomic_mass * k)   # J[cm-2 s-1] = C P[Torr]/sqrt(M T)

# Flux from the one-component velocity distribution
assert np.isclose(flux, flux_quadrature(pressure, mass, temperature), rtol=1e-8)

# Pressure from the momentum handed to the wall: 2 m v_z per bounce
norm, width = boltzmann_integral(0, mass, temperature, lower=-12.0)
second, _ = boltzmann_integral(2, mass, temperature)
wall_pressure = density * 2 * mass * width**2 * second / norm
assert np.isclose(wall_pressure, pressure, rtol=1e-8)

# Mean speed and the factor 1/4 from speed and angle separately
cubic, width = boltzmann_integral(3, mass, temperature)
square, _ = boltzmann_integral(2, mass, temperature)
speed_numeric = width * cubic / square
angle_factor = (quad(lambda q: np.cos(q) * np.sin(q), 0, np.pi / 2)[0]
                / quad(np.sin, 0, np.pi)[0])
assert np.isclose(speed_numeric, mean_speed, rtol=1e-8)
assert np.isclose(density * speed_numeric * angle_factor, flux, rtol=1e-8)

# Slab argument: count simulated molecules that cross the wall in a time step
number = 2_000_000
time_step = 1e-6
box_depth = 6 * width * time_step
height = rng.random(number) * box_depth
velocity = rng.normal(0.0, width, number)
hits = np.count_nonzero(height + velocity * time_step < 0)
expected_hits = number * flux / density * time_step / box_depth
assert abs(hits / expected_hits - 1) < 0.015      # counting noise about 0.3 %

# Engineering form, tried on another gas (water vapour) at another temperature
other = flux_quadrature(3e-5 * const.torr, 18.015 * const.atomic_mass, 400.0)
assert np.isclose(prefactor * 3e-5 / np.sqrt(18.015 * 400.0), other * 1e-4,
                  rtol=1e-8)

# The claim itself, to one significant figure
assert 2.5 <= t_ml < 3.5

# ---------------- site blocking ----------------
site_count = 1_000_000
blocking_sim = {}
for dose in (1, 3):
    arrivals = rng.integers(0, site_count, dose * site_count)
    filled = np.count_nonzero(np.bincount(arrivals, minlength=site_count))
    blocking_sim[dose] = filled / site_count
    assert abs(blocking_sim[dose] - (1 - np.exp(-dose))) < 0.003
t_95 = t_ml * np.log(20.0)

# ---------------- desorption of weakly bound N2 ----------------
def steady_coverage(x):
    return x / (1 + x)


binding_ev = 0.15                    # rough, physisorbed N2
attempt_rate = 1e13                  # 1/s, rough
residence = np.exp(binding_ev * const.e / (k * temperature)) / attempt_rate
coverage = steady_coverage(flux * residence / sites)
binding_needed = k * temperature * np.log(attempt_rate * t_ml) / const.e

# Random arrivals and departures on sites; time unit = mean arrival interval
ratio = 0.5
step = 0.01
occupied = np.zeros(20_000, dtype=bool)
record = []
for i in range(1500):
    draw = rng.random(occupied.size)
    leaves = occupied & (draw < step / ratio)
    lands = ~occupied & (draw < step)
    occupied = (occupied & ~leaves) | lands
    if i >= 500:
        record.append(occupied.mean())
assert abs(np.mean(record) - steady_coverage(ratio)) < 0.01

# ---------------- mean free path ----------------
diameter = 0.37e-9                   # rough collision diameter of N2
free_path = k * temperature / (np.sqrt(2) * np.pi * diameter**2 * pressure)
first = rng.normal(size=(500_000, 3))
partner = rng.normal(size=(500_000, 3))
speed_ratio = (np.linalg.norm(first - partner, axis=1).mean()
               / np.linalg.norm(first, axis=1).mean())
assert abs(speed_ratio - np.sqrt(2)) < 0.01

# ---------------- nitrogen supply to TiN(001) ----------------
a = 0.424e-9                         # rough lattice constant
tin_sites = 2 / a**2
tin_time = tin_sites / (2 * flux)    # each N2 brings two atoms
tin_rate = flux * a**3 / 2
cells = 20                           # half lattice constants per edge
i, j, l = np.indices((cells, cells, cells))
nitrogen = (i + j + l) % 2 == 1      # N sublattice of rock salt
plane_density = nitrogen[:, :, 0].sum() / (cells * a / 2)**2
bulk_density = nitrogen.sum() / (cells * a / 2)**3
assert np.isclose(plane_density, tin_sites, rtol=1e-12)
assert np.isclose(2 * flux / bulk_density, tin_rate, rtol=1e-12)
assert np.isclose((a / 2) / tin_time, 2 * flux / bulk_density, rtol=1e-12)

sticking = 0.1                       # round illustrative value
target_rate = 0.1e-9                 # m/s
pressure_needed = pressure_torr * target_rate / (sticking * tin_rate)

# ---------------- other sensitivities ----------------
molecule_area_nm2 = 0.16             # rough area of an intact adsorbed N2
t_packed = 1 / (molecule_area_nm2 * 1e-18) / flux
t_290 = sites / flux_formula(pressure, mass, 290.0)
hot = 900.0
t_hot = sites / flux_formula(pressure, mass, hot)

# ---------------- output ----------------
print(f"Pressure: {pressure_torr:.0e} Torr = {pressure:.4e} Pa")
print(f"Gas temperature: {temperature:.0f} K")
print(f"Molar mass of N2: {molar_mass:.3f} g/mol")
print(f"Mass of one N2 molecule: {mass:.4e} kg")
print(f"Thermal energy kT: {k * temperature:.4e} J")
print(f"sqrt(2 pi m k T): {np.sqrt(2*np.pi*mass*k*temperature):.4e} kg m/s")
print(f"Gas number density: {density * 1e-6:.3e} cm^-3")
print(f"Mean molecular speed: {mean_speed:.1f} m/s")
print(f"Prefactor C in J = C P/sqrt(M T): {prefactor:.4e} "
      "(Torr, g/mol, K -> cm^-2 s^-1)")
print(f"Flux J: {flux:.3e} m^-2 s^-1 = {flux_cm2:.3e} cm^-2 s^-1")
print(f"Flux by quadrature: "
      f"{flux_quadrature(pressure, mass, temperature)*1e-4:.3e} cm^-2 s^-1")
print(f"Simulated wall hits / expected: {hits / expected_hits:.4f}")
print(f"Site density: {sites_cm2:.0e} cm^-2")
print(f"Monolayer supply time, one molecule per site: {t_ml:.2f} s")
print(f"Supply time, two sites filled per molecule: {t_ml / 2:.2f} s")
print(f"Exposure for one monolayer: {pressure_torr * t_ml:.2e} Torr s")
for p_low in (1e-9, 1e-10):
    t_low = sites / flux_formula(p_low * const.torr, mass, temperature)
    print(f"Supply time at {p_low:.0e} Torr: {t_low:.3g} s "
          f"= {t_low / 3600:.2f} h")
print(f"Supply time with gas at 290 K: {t_290:.2f} s")
print(f"Supply time with gas at {hot:.0f} K, same pressure: {t_hot:.2f} s")
print(f"Illustrative sticking coefficient: {sticking:.1f}")
print(f"Supply time at that sticking: {t_ml / sticking:.1f} s")
print(f"Blocking, filled after 1 monolayer of arrivals: "
      f"{100 * (1 - np.exp(-1)):.1f} % (simulated "
      f"{100 * blocking_sim[1]:.1f} %)")
print(f"Blocking, filled after 3 monolayers of arrivals: "
      f"{100 * (1 - np.exp(-3)):.1f} % (simulated "
      f"{100 * blocking_sim[3]:.1f} %)")
print(f"Blocking, time to fill 95 %: {t_95:.2f} s")
print(f"Rough area of an intact adsorbed N2: {molecule_area_nm2:.2f} nm^2")
print(f"Supply time at that packing: {t_packed:.2f} s")
print(f"Rough binding energy of physisorbed N2: {binding_ev:.2f} eV")
print(f"Rough attempt rate: {attempt_rate:.0e} s^-1")
print(f"Residence time at 300 K surface: {residence:.1e} s")
print(f"Steady coverage of physisorbed N2: {coverage:.1e}")
print(f"Binding energy to stay one supply time: {binding_needed:.2f} eV")
print(f"Rough collision diameter of N2: {diameter * 1e9:.2f} nm")
print(f"Mean free path: {free_path:.0f} m")
print(f"Simulated relative speed / mean speed: {speed_ratio:.3f}")
print(f"TiN rough lattice constant: {a * 1e9:.3f} nm")
print(f"TiN(001) nitrogen sites per layer: {tin_sites * 1e-4:.3e} cm^-2")
print(f"TiN(001) layer thickness: {a / 2 * 1e9:.3f} nm")
print(f"TiN layer time, unit sticking: {tin_time:.2f} s")
print(f"TiN supply-limited growth rate, unit sticking: "
      f"{tin_rate * 1e9:.3f} nm/s")
print(f"TiN growth rate at sticking {sticking:.1f}: "
      f"{sticking * tin_rate * 1e9:.4f} nm/s")
print(f"N2 pressure for {target_rate * 1e9:.1f} nm/s at that sticking: "
      f"{pressure_needed:.1e} Torr")
print(f"Mean free path at that pressure: "
      f"{free_path * pressure_torr / pressure_needed:.1f} m")
print("PASS")
```

Printed output:

```
Pressure: 1e-06 Torr = 1.3332e-04 Pa
Gas temperature: 300 K
Molar mass of N2: 28.014 g/mol
Mass of one N2 molecule: 4.6518e-26 kg
Thermal energy kT: 4.1419e-21 J
sqrt(2 pi m k T): 3.4794e-23 kg m/s
Gas number density: 3.219e+10 cm^-3
Mean molecular speed: 476.2 m/s
Prefactor C in J = C P/sqrt(M T): 3.5127e+22 (Torr, g/mol, K -> cm^-2 s^-1)
Flux J: 3.832e+18 m^-2 s^-1 = 3.832e+14 cm^-2 s^-1
Flux by quadrature: 3.832e+14 cm^-2 s^-1
Simulated wall hits / expected: 1.0060
Site density: 1e+15 cm^-2
Monolayer supply time, one molecule per site: 2.61 s
Supply time, two sites filled per molecule: 1.30 s
Exposure for one monolayer: 2.61e-06 Torr s
Supply time at 1e-09 Torr: 2.61e+03 s = 0.72 h
Supply time at 1e-10 Torr: 2.61e+04 s = 7.25 h
Supply time with gas at 290 K: 2.57 s
Supply time with gas at 900 K, same pressure: 4.52 s
Illustrative sticking coefficient: 0.1
Supply time at that sticking: 26.1 s
Blocking, filled after 1 monolayer of arrivals: 63.2 % (simulated 63.2 %)
Blocking, filled after 3 monolayers of arrivals: 95.0 % (simulated 95.1 %)
Blocking, time to fill 95 %: 7.82 s
Rough area of an intact adsorbed N2: 0.16 nm^2
Supply time at that packing: 1.63 s
Rough binding energy of physisorbed N2: 0.15 eV
Rough attempt rate: 1e+13 s^-1
Residence time at 300 K surface: 3.3e-11 s
Steady coverage of physisorbed N2: 1.3e-11
Binding energy to stay one supply time: 0.80 eV
Rough collision diameter of N2: 0.37 nm
Mean free path: 51 m
Simulated relative speed / mean speed: 1.414
TiN rough lattice constant: 0.424 nm
TiN(001) nitrogen sites per layer: 1.112e+15 cm^-2
TiN(001) layer thickness: 0.212 nm
TiN layer time, unit sticking: 1.45 s
TiN supply-limited growth rate, unit sticking: 0.146 nm/s
TiN growth rate at sticking 0.1: 0.0146 nm/s
N2 pressure for 0.1 nm/s at that sticking: 6.8e-06 Torr
Mean free path at that pressure: 7.5 m
PASS
```
